# Total Variance of a Dual-Pearson Implant Profile

An implant into crystalline silicon can be described by two overlapping distributions: a main one, made of ions that stop after many random collisions, and a deeper one, made of ions that travelled part of their way along open channels of the lattice. Suppose that the spread of the whole profile is estimated by averaging the two variances with the doses as weights. For the boron example treated below, this gives a standard deviation of 55.4 nm. The concentration profile itself has 68.3 nm. The average has counted how far ions lie from the centre of their own component, but not that the two centres are 100 nm apart. If the doses and both widths are held fixed and the depth of one component is adjusted until the profile has this wrong total spread, the two centres are forced to coincide.

## The profile and its moments

Let \(x\) be the depth below the wafer surface, positive into the silicon. The dual-Pearson concentration is

\[
C(x)=Q_1f_1(x)+Q_2f_2(x), \tag{1}
\]

where \(Q_1\) and \(Q_2\) are non-negative doses (ions per area) and each \(f_i\) is a density of unit area. For the present, \(x\) runs from \(-\infty\) to \(\infty\); the surface is treated later. With the total dose \(Q=Q_1+Q_2>0\) and the main share \(w=Q_1/Q\), the normalized profile is

\[
\frac{C(x)}{Q}=w f_1(x)+(1-w)f_2(x). \tag{2}
\]

The component means and variances are

\[
\mu_i=\int x f_i\,dx,\qquad
\sigma_i^2=\int (x-\mu_i)^2f_i\,dx, \tag{3}
\]

and both variances are assumed finite. The total mean \(\mu\) and variance \(\sigma^2\) are defined in the same way with \(C/Q\) as the density. The result to be shown is

\[
\sigma^2=w\sigma_1^2+(1-w)\sigma_2^2+w(1-w)(\mu_1-\mu_2)^2. \tag{4}
\]

## Derivation of the variance law

Multiplying (2) by \(x\) and integrating gives the total mean,

\[
\mu=w\mu_1+(1-w)\mu_2. \tag{5}
\]

The total variance is an average of squared distances from this common mean:

\[
\sigma^2=w\int(x-\mu)^2f_1\,dx+(1-w)\int(x-\mu)^2f_2\,dx. \tag{6}
\]

Each integral refers to a point that is not the component's own mean. To bring in \(\sigma_i^2\), write \(x-\mu=(x-\mu_i)+(\mu_i-\mu)\) and square:

\[
\begin{aligned}
\int(x-\mu)^2f_i\,dx={}&\int(x-\mu_i)^2f_i\,dx\\
&+2(\mu_i-\mu)\int(x-\mu_i)f_i\,dx\\
&+(\mu_i-\mu)^2\int f_i\,dx .
\end{aligned}
\]

The first integral is \(\sigma_i^2\). The second vanishes by the definition of \(\mu_i\), and the last is one. Hence

\[
\int(x-\mu)^2f_i\,dx=\sigma_i^2+(\mu_i-\mu)^2. \tag{7}
\]

The distances between the means follow from (5):

\[
\begin{aligned}
\mu_1-\mu&=\mu_1-w\mu_1-(1-w)\mu_2=(1-w)(\mu_1-\mu_2),\\
\mu_2-\mu&=\mu_2-w\mu_1-(1-w)\mu_2=-w(\mu_1-\mu_2).
\end{aligned} \tag{8}
\]

The signs are opposite because the common mean lies between the two. Inserting (7) and (8) in (6), the terms with the squared separation are

\[
\left[w(1-w)^2+(1-w)w^2\right](\mu_1-\mu_2)^2 .
\]

The bracket equals \(w(1-w)[(1-w)+w]=w(1-w)\), which proves (4).

The first two terms of (4) are the spread within the components. The third is the spread of the component means about the common mean. Since \(Qw(1-w)=Q_1Q_2/(Q_1+Q_2)\), this third term multiplied by \(Q\) has the form of the moment of inertia of two point masses about their common centre, with doses in place of masses.

## Limits and the largest spread

If \(w\to0\) or \(w\to1\), one component remains and (4) returns its variance. If the means coincide, the dose-weighted average is correct, whatever the widths. If the separation \(d=|\mu_1-\mu_2|\) is much larger than both widths and \(w\) is fixed between 0 and 1, then \(\sigma\approx d\sqrt{w(1-w)}\): the total spread measures the distance between the components and says little about their widths.

With the component shapes held fixed, the dependence on the dose share is

\[
\frac{d\sigma^2}{dw}=\sigma_1^2-\sigma_2^2+(1-2w)d^2. \tag{9}
\]

The second derivative is \(-2d^2\), so for \(d>0\) the zero of (9),

\[
w_*=\frac12+\frac{\sigma_1^2-\sigma_2^2}{2d^2}, \tag{10}
\]

is a maximum if it falls between 0 and 1. In that case the mixture with \(w=w_*\) is broader than either component alone, because the variance at \(w_*\) exceeds its values at both ends, \(w=0\) and \(w=1\).

## Why the Pearson parameters may be inserted

The derivation did not use the shape of \(f_i\). The Pearson form matters because its range parameters must be shown to be the moments in (3). For one component, drop the index and let \(s=x-\mu\). The Pearson equation, in the convention used here, is

\[
f'(s)=\frac{s-a}{b_0+as+b_2s^2}\,f(s). \tag{11}
\]

With skewness \(\gamma\), kurtosis \(\beta\) (equal to 3 for a Gaussian) and \(A=10\beta-12\gamma^2-18\), assumed positive, its coefficients are

\[
\begin{aligned}
a&=-\frac{\sigma\gamma(\beta+3)}{A},\qquad
b_0=-\frac{\sigma^2(4\beta-3\gamma^2)}{A},\\
b_2&=-\frac{2\beta-3\gamma^2-6}{A}.
\end{aligned} \tag{12}
\]

Type IV, used here with \(b_2<0\), has \(\Delta=4b_0b_2-a^2>0\). The denominator of (11) then has no real zero and is negative everywhere.

To integrate (11), split the numerator so that one part is proportional to the derivative of the denominator:

\[
s-a=\frac{2b_2s+a}{2b_2}-\left(a+\frac{a}{2b_2}\right).
\]

The first part gives a logarithm. For the second, \(4b_2(b_0+as+b_2s^2)=(2b_2s+a)^2+\Delta\), so

\[
\int\frac{ds}{b_0+as+b_2s^2}
=\frac{2}{\sqrt\Delta}\arctan\frac{2b_2s+a}{\sqrt\Delta}.
\]

Up to a normalization constant,

\[
\begin{aligned}
\ln f={}&\frac{1}{2b_2}\ln|b_0+as+b_2s^2|\\
&-\frac{2a+a/b_2}{\sqrt\Delta}
\arctan\frac{2b_2s+a}{\sqrt\Delta}. 
\end{aligned}\tag{13}
\]

At large \(|s|\) the arctangent tends to a constant and \(f\propto|s|^{1/b_2}\), a falling power law.

Now let \(m_n=\int s^nf\,ds\), with \(m_0=1\). Multiply (11) by \(s^n(b_0+as+b_2s^2)\) and integrate the left side by parts. The boundary term behaves as \(|s|^{n+2+1/b_2}\). It vanishes if \(n+2+1/b_2<0\), which is also the condition for \(m_{n+1}\) to converge. The result is

\[
\begin{aligned}
-\big[nb_0m_{n-1}+(n+1)am_n&+(n+2)b_2m_{n+1}\big]\\
&=m_{n+1}-am_n. 
\end{aligned}\tag{14}
\]

For \(n=0\), the terms \(-a\) on the two sides cancel and \((1+2b_2)m_1=0\). Convergence of \(m_1\) requires \(b_2>-1/2\), so the factor is positive and \(m_1=0\). Thus \(s=0\) is the mean.

For \(n=1\), using \(m_1=0\),

\[
m_2=-\frac{b_0}{1+3b_2},\qquad
1+3b_2=\frac{4\beta-3\gamma^2}{A}. \tag{15}
\]

With \(b_0\) from (12), this is \(m_2=\sigma^2\). For \(n=2\), (14) gives \((1+4b_2)m_3=-2a\sigma^2\), where \(1+4b_2=2(\beta+3)/A\). Therefore \(m_3=\gamma\sigma^3\), as the name skewness requires. For \(n=3\),

\[
(1+5b_2)m_4=-3b_0\sigma^2-3a\gamma\sigma^3
=\frac{3\sigma^4\beta(4+\gamma^2)}{A},
\]

because the terms \(-9\gamma^2\) and \(+9\gamma^2\) cancel. Since

\[
1+5b_2=\frac{3(\gamma^2+4)}{A}, \tag{16}
\]

the fourth moment is \(m_4=\beta\sigma^4\). All four parameters have their intended meaning.

The peak is elsewhere. By (11), \(f'\) changes from positive to negative at \(s=a\), so the peak depth is \(\mu+a\). A negative skewness makes \(a\) positive and puts the peak deeper than the mean; a positive skewness puts it shallower. Equation (4) needs the means.

## When the variance does not exist

The integral of \(s^2|s|^{1/b_2}\) converges at large \(|s|\) if \(2+1/b_2<-1\), that is, if

\[
-\tfrac13<b_2<0. \tag{17}
\]

For coefficients obtained from finite \(\beta\) with \(A>0\), equation (16) gives \(b_2>-1/5\), so a type IV component with \(b_2<0\) satisfies (17). The condition matters if the coefficients of (11) are fitted directly.

Take \(b_2=-0.4\), \(a=0\) and \(b_0=-4000\ \mathrm{nm^2}\). The tail falls as \(|s|^{-2.5}\): the dose converges, but the second moment up to a cutoff \(L\) grows as \(L^{1/2}\). Raising \(L\) from \(10^8\) to \(10^{10}\) nm should multiply it by about 10. Quadrature gives 10.01, while the dose is unchanged to six decimals. Such a component has a definite dose but no variance to put into (4).

## A profile that ends at the surface

A Pearson density extends to \(x<0\), where there is no wafer. Let the profile be restricted to an interval \(I\), here \(x\ge0\). Define the retained fractions and the renormalized densities

\[
r_i=\int_I f_i\,dx,\qquad g_i=\frac{f_i}{r_i}\ \text{on } I. \tag{18}
\]

Then \(C=Q_1r_1g_1+Q_2r_2g_2\) on \(I\). This has the form (1), with doses \(Q_ir_i\) and unit-area densities \(g_i\), so the steps from (5) to (8) apply again. The law holds with the share

\[
w_I=\frac{Q_1r_1}{Q_1r_1+Q_2r_2} \tag{19}
\]

and with the means and variances of \(g_1\) and \(g_2\). Mixing moments of the full densities with a profile cut at the surface breaks it.

Rescaling the whole cut profile to recover the nominal dose leaves \(w_I\) and the variance unchanged. Rescaling each component separately to its own nominal dose replaces \(w_I\) by \(w\), and in general changes the variance.

## Boron in silicon

Consider a total dose of \(1.0\times10^{14}\ \mathrm{cm^{-2}}\) with \(w=0.80\), so that the component doses are \(8.0\times10^{13}\) and \(2.0\times10^{13}\ \mathrm{cm^{-2}}\). The main component has mean 110 nm, standard deviation 45 nm, skewness \(-0.5\) and kurtosis 4.0. The channelled component has 210 nm, 85 nm, 0.6 and 4.5.

For the main component, \(A=40-3-18=19\), and (12) gives

\[
a=\frac{45\times0.5\times7}{19}=8.29\ \mathrm{nm},\qquad
b_2=-\frac{1.25}{19}=-0.0658 .
\]

Here \(4b_0b_2=428\ \mathrm{nm^2}\) exceeds \(a^2=69\ \mathrm{nm^2}\), so the density is of type IV. For the channelled component, \(a=-16.87\) nm and \(b_2=-0.0847\), with \(4b_0b_2=1825\ \mathrm{nm^2}\) against \(a^2=284\ \mathrm{nm^2}\). Both values of \(b_2\) lie well inside (17).

The total mean is \(0.8\times110+0.2\times210=130\) nm. The variance is

\[
\begin{aligned}
\sigma^2&=0.8\times2025+0.2\times7225+0.8\times0.2\times100^2\\
&=1620+1445+1600=4665\ \mathrm{nm^2},
\end{aligned}
\]

hence \(\sigma=68.3\) nm. Direct quadrature of the concentration also gives \(4665\ \mathrm{nm^2}\). The separation term supplies 34% of the total; without it, \(\sqrt{3065}\) gives the 55.4 nm quoted at the start.

The peaks lie at 118.3 and 193.1 nm, which are 74.8 nm apart instead of 100 nm, since the opposite skewnesses move them towards each other. Using this distance in (4) would give \(3065+896=3961\ \mathrm{nm^2}\), 15% below the variance of the profile.

Equation (10) gives \(w_*=0.5-5200/20000=0.24\). At that share the variance would be \(486+5491+1824=7801\ \mathrm{nm^2}\), larger than the \(7225\ \mathrm{nm^2}\) of the broader component. The example, at \(w=0.8\), lies on the side where adding channelled ions broadens the profile.

## What the surface and the detection floor change

Cutting the example profile at the surface removes 1.4% of its dose but lowers the variance by 6.3%. The means become 112.27 and 210.77 nm, the variances 1726 and \(7062\ \mathrm{nm^2}\), and the share 0.7979. With these values,

\[
\begin{aligned}
\sigma_I^2&=0.7979\times1726.1+0.2021\times7061.9\\
&\quad+0.7979\times0.2021\times98.50^2
\approx4369\ \mathrm{nm^2},
\end{aligned}
\]

in agreement with quadrature of the cut profile. The small lost dose has a large effect because the ions removed from the main component lie at least 110 nm from its original mean, more than twice its standard deviation, and the variance weights them by the square of that distance.

A measurement also has a detection floor. For an assumed floor of \(10^{15}\ \mathrm{cm^{-3}}\), the profile is lost beyond 659 nm. Leaving out this deep tail lowers the variance by a further 0.6%, relative to the profile cut at the surface. For these numbers the treatment of the surface matters more than the hidden tail.

## Adding diffusion

Suppose that an anneal moves boron with a constant diffusivity \(D\) for a time \(t\), so that \(\partial C/\partial t=D\,\partial^2C/\partial x^2\). Without a surface, two integrations by parts give

\[
\frac{d\mu}{dt}=\frac DQ\int xC''\,dx=0,\qquad
\frac{d\sigma^2}{dt}=\frac DQ\int x^2C''\,dx=2D, \tag{20}
\]

where the second relation uses the constancy of \(\mu\). Each component variance grows by \(2Dt\), the means stay in place, and the separation term is unchanged.

At a reflecting surface, \(C'(0)=0\) for \(t>0\). The lower limit of the first integral now contributes:

\[
\int_0^\infty xC''\,dx=\big[xC'-C\big]_0^\infty=C(0,t).
\]

The second integral is still \(2Q\), with \(Q\) now the dose inside the wafer. Since \(\sigma^2=\langle x^2\rangle-\mu^2\),

\[
\frac{d\mu}{dt}=\frac{D\,C(0,t)}{Q},\qquad
\frac{d\sigma^2}{dt}=2D-2\mu\frac{D\,C(0,t)}{Q}. \tag{21}
\]

The surface moves the mean inward and reduces the growth of the variance.

For an assumed diffusion length \(\sqrt{2Dt}=30\) nm, free diffusion adds \(900\ \mathrm{nm^2}\), or 19% of the uncut variance. With the reflecting surface, starting from the cut profile, the gain is \(785\ \mathrm{nm^2}\), or 18% of the cut variance. The mean moves by only 0.44 nm, yet this accounts for the deficit of \(115\ \mathrm{nm^2}\): with \(\mu\approx132\) nm, the change of \(\mu^2\) is about \(2\times132\times0.44\approx116\ \mathrm{nm^2}\).

## Relation to a real implant

The range parameters are rough values in the regime of boron implanted at a few tens of keV; they are not a fit to a measured profile. The peak concentration is \(8.2\times10^{18}\ \mathrm{cm^{-3}}\), about \(1.6\times10^{-4}\) of the silicon atom density, so the boron itself hardly alters the composition of the target. This does not make lattice damage negligible, since one ion can displace many silicon atoms. Damage hinders channelling, so the share \(w\) is not a constant of the process; it also depends on the alignment of the beam with the crystal. If \(w\) rose from 0.8 to 0.9 with both component shapes held fixed, the variance would fall to \(3445\ \mathrm{nm^2}\), a drop of 26%. Of the \(1220\ \mathrm{nm^2}\) lost, 520 come from the widths and 700 from the separation term. For the values assumed here, this is a larger change than those found above for the surface cut, the detection floor and the diffusion. In a real anneal the diffusivity can also vary with time and concentration, so the 30 nm diffusion length sets a scale and does not predict a particular process. The values behind these comparisons are collected in the numerical output.

## Values computed for the example and the checks

```
total dose: 1.00e+14 cm^-2; main share w: 0.80
component doses: 8.00e+13, 2.00e+13 cm^-2
main: mean 110.0 nm, std 45.0 nm, skewness -0.50, kurtosis 4.00
main: a 8.289 nm, b0 -1625.3 nm^2, b2 -0.06579
main: 4 b0 b2 = 427.7 nm^2, a^2 = 68.7 nm^2
main: tail exponent 1/b2 -15.20; peak depth 118.29 nm
channelled: mean 210.0 nm, std 85.0 nm, skewness 0.60, kurtosis 4.50
channelled: a -16.865 nm, b0 -5390.1 nm^2, b2 -0.08466
channelled: 4 b0 b2 = 1825.2 nm^2, a^2 = 284.4 nm^2
channelled: tail exponent 1/b2 -11.81; peak depth 193.13 nm
component variances: 2025.0, 7225.0 nm^2
total mean by quadrature: 130.000 nm
main part w v1: 1620.0 nm^2
channelled part (1-w) v2: 1445.0 nm^2
difference of means: 100.0 nm
separation term: 1600.0 nm^2
separation share of total variance: 34.3 %
total variance, formula: 4665.0000 nm^2
total variance, quadrature: 4665.0000 nm^2
total standard deviation: 68.30 nm
std without separation term: 55.36 nm
largest relative error in sweep of 9 cases: 2.2e-16
difference of peak depths: 74.84 nm
variance if peaks replace means: 3961.2 nm^2 (-15.1 %)
b2=-0.4 tail, cutoff x100: dose ratio 1.000000, second-moment ratio 10.011
dose outside wafer: 1.36 %
cut components, means: 112.27, 210.77 nm
cut components, variances: 1726.1, 7061.9 nm^2
cut main share: 0.79790
cut variance, formula: 4369.040 nm^2
cut variance, quadrature: 4369.040 nm^2 (-6.34 % against uncut)
detection floor: 1.0e+15 cm^-3, reached at 659.0 nm
variance from surface to floor depth: 4343.56 nm^2 (-0.583 % against cut)
variance at main share 0.90: 3445.0 nm^2 (-26.2 %)
assumed diffusion length sqrt(2Dt): 30.0 nm; 2Dt: 900.0 nm^2
anneal, free: variance gain 900.00 nm^2 (19.3 % of uncut)
anneal, reflecting surface: variance gain 784.64 nm^2 (18.0 % of cut)
anneal, reflecting surface: mean shift 0.436 nm
peak concentration: 8.229e+18 cm^-3 at 120.2 nm
silicon atom density: 4.994e+22 cm^-3
boron-to-silicon ratio at peak: 1.65e-04
```
